# Apparent high-current dwells in telegraph signals with missed low dwells: verification in Python

```python
"""Apparent high-current dwell of a telegraph signal with missed low dwells.

Result under test: MH = (tH + tL) exp(d/tL) - tL - d
tH, tL : true mean high and low dwells (ms); low dwells are exponential
d      : low dwells shorter than d are missed (ms)
MH, ML : mean apparent high and low dwells, measured between true edges (ms)
Simulated traces are cut by the detection rule and compared with formulas.
"""
import math
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.constants import k as boltzmann, e as charge

rng = np.random.default_rng(20)
tH, tL, d = 20.0, 2.0, 1.0
temperature = 300.0
n_cycles = 1_500_000


def apparent_high(th, tl, dead):
    return (th + tl) * math.exp(dead / tl) - tl - dead


def cut_trace(high, low, dead):
    """Apparent high dwells, seen low dwells, missed counts from a trace."""
    low_end = np.cumsum(high + low)
    low_start = low_end - low
    seen = np.flatnonzero(low >= dead)
    highs = low_start[seen[1:]] - low_end[seen[:-1]]
    return highs, low[seen], np.diff(seen) - 1


def cut_both(high, low, dead):
    """Apparent dwells when short dwells of both kinds are missed."""
    dwell = np.column_stack((high, low)).ravel()
    start = np.cumsum(dwell) - dwell
    kept = np.flatnonzero(dwell >= dead)
    state = kept % 2                      # 0 is high, 1 is low
    change = np.flatnonzero(np.diff(state) != 0) + 1
    edges = start[kept[change]]
    kind = state[change][:-1]
    length = np.diff(edges)
    return length[kind == 0], length[kind == 1]


def age_equation(th, tl, dead):
    """Mean apparent high dwell from the backward equation in low-dwell age."""
    def rhs(age, y):
        # y[0]: part free of the unknown restart time; y[1]: its coefficient
        return [-1 + y[0] / tl, (y[1] - 1) / tl]
    sol = solve_ivp(rhs, (dead, 0), [0.0, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-13)
    free, coefficient = sol.y[:, -1]
    return (th + free) / (1 - coefficient) - dead


def filtered_trace(high, low, tau):
    """Half-height crossing times after a one-pole filter."""
    t, y, ups, downs = 0.0, 0.0, [], []
    for h, l in zip(high.tolist(), low.tolist()):
        if y < 0.5:
            wait = tau * math.log(2 * (1 - y))
            if wait < h:
                ups.append(t + wait)
        y = 1 - (1 - y) * math.exp(-h / tau)
        t += h
        if y > 0.5:
            wait = tau * math.log(2 * y)
            if wait < l:
                downs.append(t + wait)
        y *= math.exp(-l / tau)
        t += l
    return np.array(ups), np.array(downs)


def standard_error(sample):
    return sample.std() / math.sqrt(len(sample))


def agrees(sample, value):
    """Sample mean within five standard errors of the predicted mean."""
    return abs(sample.mean() - value) < 5 * standard_error(sample)


# Main result: simulated trace and deterministic age equation
growth = math.exp(d / tL)
MH, ML = apparent_high(tH, tL, d), tL + d
high = rng.exponential(tH, n_cycles)
low = rng.exponential(tL, n_cycles)
sim_high, sim_low, sim_missed = cut_trace(high, low, d)
age_MH = age_equation(tH, tL, d)
assert agrees(sim_high, MH)
assert agrees(sim_low, ML)
assert agrees(sim_missed, growth - 1)
for case in [(tH, tL, d), (3.0, 5.0, 4.0), (1.0, 0.7, 2.0)]:
    assert abs(age_equation(*case) / apparent_high(*case) - 1) < 1e-8

# Mean and variance of a missed low dwell, by quadrature
q = 1 - 1 / growth
missed_mean = tL - d / (growth - 1)
missed_second = (2*tL**2 - (d**2 + 2*d*tL + 2*tL**2) / growth) / q
quad_moment = [quad(lambda x: x**p * math.exp(-x/tL) / tL, 0, d)[0]
               for p in (0, 1, 2)]
assert abs(quad_moment[0] - q) < 1e-10
assert abs(quad_moment[1] / quad_moment[0] - missed_mean) < 1e-10
assert abs(quad_moment[2] / quad_moment[0] - missed_second) < 1e-10

# Only the mean of the high dwells matters for MH
gamma_high = rng.gamma(3.0, tH / 3, n_cycles)
sim_gamma = cut_trace(gamma_high, low, d)[0]
assert agrees(sim_gamma, MH)

# Spread for exponential high dwells; 1.5% allows for sampling of a variance
missed_var = missed_second - missed_mean**2
variance = (tH**2 + (growth - 1) * (missed_var + tH**2)
            + growth * (growth - 1) * (missed_mean + tH)**2)
spread = math.sqrt(variance)
assert abs(sim_high.var() / variance - 1) < 0.015


def invert(mh, ml, dead):
    tl = ml - dead
    return (mh + ml) * math.exp(-dead / tl) - tl, tl


# Inversion applied to simulated means; 1% covers sampling error
back_H, back_L = invert(sim_high.mean(), sim_low.mean(), d)
assert abs(back_H / tH - 1) < 0.01 and abs(back_L / tL - 1) < 0.01

# Small-d expansion and sensitivity, from the age equation
first_order = tH + tH * d / tL
small = 0.02
curvature = (age_equation(tH, tL, small) - tH - tH*small/tL) / small**2
assert abs(curvature / ((tH + tL) / (2 * tL**2)) - 1) < 0.01
slope = (tH + tL) / tL * growth - 1
step = 1e-3
numeric_slope = (age_equation(tH, tL, d + step)
                 - age_equation(tH, tL, d - step)) / (2 * step)
assert abs(numeric_slope / slope - 1) < 1e-5

# Filled fraction and apparent trap-level error
filled = tL / (tH + tL)
assert abs(low.sum() / (high.sum() + low.sum()) - filled) < 1e-3
apparent_filled = ML / (MH + ML)
kT = boltzmann * temperature / charge
level_error = 1000 * kT * math.log((MH / ML) / (tH / tL))

# Neglected effect: short high dwells missed too
both_H = (tH + tL) * growth - tL
both_L = (tH + tL) * math.exp(d / tH) - tH
sim_both_H, sim_both_L = cut_both(high, low, d)
assert agrees(sim_both_H, both_H) and agrees(sim_both_L, both_L)
biased_H, biased_L = invert(both_H, both_L, d)

# Neglected effect: second, fast trap; one trap filled at a time
share, fast = 0.10, 0.2
weights, means = [1 - share, share], [tL, fast]
survive = sum(p * math.exp(-d / m) for p, m in zip(weights, means))
partial = sum(p * (m - (m + d) * math.exp(-d / m))
              for p, m in zip(weights, means))
two_trap = (tH + partial) / survive
picked = np.where(rng.random(n_cycles) < share, fast, tL)
sim_two = cut_trace(high, rng.exponential(picked), d)[0]
average_tL = (1 - share) * tL + share * fast
naive_two = apparent_high(tH, average_tL, d)
assert agrees(sim_two, two_trap)
assert abs(sim_two.mean() - naive_two) > 10 * standard_error(sim_two)
double_fill = tL / (tL + tH / share)

# Neglected effect: memory of a one-pole filter
tau = d / math.log(2)
n_filter = 300_000
long_high = np.full(n_filter, 100 * d)
ups, downs = filtered_trace(long_high, low[:n_filter], tau)
assert agrees(np.diff(downs), (100 * d + tL) * growth)
ups, downs = filtered_trace(high[:n_filter], low[:n_filter], tau)
count = min(len(ups), len(downs))
filter_high = downs[:count] - ups[:count]
filter_low = ups[1:count] - downs[:count - 1]
assert filter_high.min() > 0 and filter_low.min() > 0

# Neglected effects: temperature drift, error in d, finite record
activation = 0.5
warm = temperature + 1
scale = math.exp(activation * charge / boltzmann
                 * (1 / warm - 1 / temperature))
warm_MH = apparent_high(tH * scale, tL * scale, d)
d_error = 0.05
shift_d = apparent_high(tH, tL, d + d_error) - MH
record = 600.0
n_record = 1000 * record / (MH + ML)
record_error = 100 * spread / MH / math.sqrt(n_record)


def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("True mean high dwell tH", tH, "ms")
show("True mean low dwell tL", tL, "ms")
show("Shortest seen low dwell d", d, "ms")
show("Temperature", temperature, "K", 0)
show("exp(d/tL)", growth, "", 5)
show("Missed fraction of low dwells", 100 * q, "%", 2)
show("Mean missed count per apparent high dwell", growth - 1, "", 4)
show("Same count, simulated", sim_missed.mean(), "", 4)
show("Mean length of a missed low dwell", missed_mean, "ms", 4)
show("Apparent mean high dwell MH, formula", MH, "ms")
show("MH, age equation", age_MH, "ms")
show("MH, simulated", sim_high.mean(), "ms")
show("Standard error of simulated MH", standard_error(sim_high), "ms")
show("MH, simulated with gamma high dwells", sim_gamma.mean(), "ms")
show("MH in seconds", MH / 1000, "s", 5)
show("MH relative to tH", MH / tH, "", 4)
show("First-order estimate of MH", first_order, "ms")
show("Apparent mean low dwell ML, formula", ML, "ms")
show("ML, simulated", sim_low.mean(), "ms")
show("Apparent mean cycle", MH + ML, "ms")
show("Standard deviation of apparent high dwell", spread, "ms")
show("Same deviation, simulated", sim_high.std(), "ms")
show("tH recovered from simulated means", back_H, "ms")
show("tL recovered from simulated means", back_L, "ms")
show("True filled fraction", 100 * filled, "%", 2)
show("Apparent filled fraction", 100 * apparent_filled, "%", 2)
show("Thermal energy kT", 1000 * kT, "meV", 2)
show("Trap-level error from apparent means", level_error, "meV", 2)
show("Fraction of high dwells shorter than d",
     100 * (1 - math.exp(-d / tH)), "%", 2)
show("Both kinds missed: apparent high mean", both_H, "ms")
show("Both kinds missed: simulated high mean", sim_both_H.mean(), "ms")
show("Both kinds missed: apparent low mean", both_L, "ms")
show("Both kinds missed: simulated low mean", sim_both_L.mean(), "ms")
show("Both kinds missed: tH from simple inversion", biased_H, "ms")
show("Both kinds missed: tL from simple inversion", biased_L, "ms")
show("Filter time constant", tau, "ms")
show("Filtered trace: apparent high mean", filter_high.mean(), "ms", 2)
show("Filtered trace: standard error of high mean",
     standard_error(filter_high), "ms", 2)
show("Filtered trace: apparent low mean", filter_low.mean(), "ms", 2)
show("Fast trap: share of captures", 100 * share, "%", 0)
show("Fast trap: mean emission time", fast, "ms", 1)
show("Two traps: apparent high mean, formula", two_trap, "ms")
show("Two traps: apparent high mean, simulated", sim_two.mean(), "ms")
show("Two traps: average low dwell", average_tL, "ms")
show("Two traps: single-trap formula with average", naive_two, "ms")
show("Chance of second capture in a slow-trap dwell",
     100 * double_fill, "%", 2)
show("Assumed activation energy", activation, "eV", 1)
show("Dwell scale factor after 1 K rise", scale, "", 4)
show("MH after 1 K rise", warm_MH, "ms")
show("Sensitivity dMH/dd", slope, "ms per ms", 2)
show("Assumed error in d", d_error, "ms", 2)
show("Change of MH from error in d", shift_d, "ms")
show("Record length", record, "s", 0)
show("Apparent cycles in record", n_record, "", 0)
show("Statistical error of MH from record", record_error, "%", 2)
print("PASS")
```

Running it gives:

```
True mean high dwell tH: 20.000 ms
True mean low dwell tL: 2.000 ms
Shortest seen low dwell d: 1.000 ms
Temperature: 300 K
exp(d/tL): 1.64872
Missed fraction of low dwells: 39.35 %
Mean missed count per apparent high dwell: 0.6487
Same count, simulated: 0.6473
Mean length of a missed low dwell: 0.4585 ms
Apparent mean high dwell MH, formula: 33.272 ms
MH, age equation: 33.272 ms
MH, simulated: 33.262 ms
Standard error of simulated MH: 0.035 ms
MH, simulated with gamma high dwells: 33.286 ms
MH in seconds: 0.03327 s
MH relative to tH: 1.6636
First-order estimate of MH: 30.000 ms
Apparent mean low dwell ML, formula: 3.000 ms
ML, simulated: 3.004 ms
Apparent mean cycle: 36.272 ms
Standard deviation of apparent high dwell: 33.275 ms
Same deviation, simulated: 33.257 ms
tH recovered from simulated means: 20.012 ms
tL recovered from simulated means: 2.004 ms
True filled fraction: 9.09 %
Apparent filled fraction: 8.27 %
Thermal energy kT: 25.85 meV
Trap-level error from apparent means: 2.68 meV
Fraction of high dwells shorter than d: 4.88 %
Both kinds missed: apparent high mean: 34.272 ms
Both kinds missed: simulated high mean: 34.263 ms
Both kinds missed: apparent low mean: 3.128 ms
Both kinds missed: simulated low mean: 3.131 ms
Both kinds missed: tH from simple inversion: 21.249 ms
Both kinds missed: tL from simple inversion: 2.128 ms
Filter time constant: 1.443 ms
Filtered trace: apparent high mean: 33.34 ms
Filtered trace: standard error of high mean: 0.08 ms
Filtered trace: apparent low mean: 2.72 ms
Fast trap: share of captures: 10 %
Fast trap: mean emission time: 0.2 ms
Two traps: apparent high mean, formula: 36.925 ms
Two traps: apparent high mean, simulated: 36.965 ms
Two traps: average low dwell: 1.820 ms
Two traps: single-trap formula with average: 34.979 ms
Chance of second capture in a slow-trap dwell: 0.99 %
Assumed activation energy: 0.5 eV
Dwell scale factor after 1 K rise: 0.9378
MH after 1 K rise: 32.287 ms
Sensitivity dMH/dd: 17.14 ms per ms
Assumed error in d: 0.05 ms
Change of MH from error in d: 0.868 ms
Record length: 600 s
Apparent cycles in record: 16542
Statistical error of MH from record: 0.78 %
PASS
```
